# Can a static voltage choose between up and down magnetization?: a numerical check

```python
# RESULT UNDER TEST: a static electric field leaves fully reversed magnetic
# states degenerate; a magnetic field, or magnetic order held fixed, can
# select one of them.  A spin-polarized current is a separate agent.
# Symbols: sigma = barrier/kT, h = moment*Bz/kT, x = m_z,
# alpha = Gilbert damping, gamma = gyromagnetic ratio,
# L, S = orbital and spin angular momentum in units of hbar.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import dawsn

kB, qe, hbar = const.k, const.e, const.hbar
muB_eV = const.physical_constants["Bohr magneton in eV/T"][0]
gamma = const.physical_constants["electron gyromag. ratio"][0]


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- device inputs (rough typical CoFeB/MgO values) ----------
temperature = 300.0
diameter, t_free, t_oxide = 70e-9, 1.1e-9, 2.5e-9
Ms, K_areal, xi = 1.0e6, 0.07e-3, 100e-15
voltage, alpha, eta = 1.5, 0.01, 0.6
RA_ohm_um2, breakdown, A_exchange = 1e6, 1.0e9, 15e-12
E_field = voltage / t_oxide

# ---------- microscopic test: three electrons in an s-p shell ----------
n_modes = 8          # orbitals s, px, py, pz, each with spin up and down
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
occupation = np.array([bin(i).count("1") for i in range(2**n_modes)])
two, three = np.where(occupation == 2)[0], np.where(occupation == 3)[0]
annihilate = []
for mode in range(n_modes):
    op = np.array([[1.0]])
    for k in range(n_modes):
        factor = parity if k < mode else (lower if k == mode else np.eye(2))
        op = np.kron(op, factor)
    annihilate.append(op[np.ix_(two, three)])


def many_body(h):
    out = np.zeros((len(three), len(three)), complex)
    for i in range(n_modes):
        for j in range(n_modes):
            if h[i, j] != 0:
                out += h[i, j] * annihilate[i].T @ annihilate[j]
    return out


pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1.0 + 0j, -1.0])]
orbital_L = [np.zeros((4, 4), complex) for _ in range(3)]
for k in range(3):
    i, j = (k + 1) % 3, (k + 2) % 3
    orbital_L[k][i + 1, j + 1] = -1j
    orbital_L[k][j + 1, i + 1] = 1j
S = [many_body(np.kron(np.eye(4), p / 2)) for p in pauli]
L = [many_body(np.kron(l, np.eye(2))) for l in orbital_L]
moment_z = -(L[2] + 2 * S[2])                     # in Bohr magnetons
spin_orbit, hund, dipole_nm = 0.03, 0.05, 0.05    # eV, eV, nm
crystal = np.diag([-0.3, 0.0, 0.06, 0.12]).astype(complex)
crystal[0, 2] = crystal[2, 0] = 0.1               # breaks inversion
E_direction = np.array([1.0, 2.0, 2.0]) / 3


def atom_H(E_V_nm, Bz=0.0, exchange=(0.0, 0.0, 0.0)):
    orbital = crystal.copy()
    for k in range(3):
        stark = E_V_nm * E_direction[k] * dipole_nm
        orbital[0, k + 1] += stark
        orbital[k + 1, 0] += stark
    one = np.kron(orbital, np.eye(2))
    for k in range(3):
        one = one + spin_orbit * np.kron(orbital_L[k], pauli[k] / 2)
    H = many_body(one) - hund * sum(s @ s for s in S)
    H = H - muB_eV * Bz * moment_z
    return H - sum(exchange[k] * S[k] for k in range(3))


def doublet(H):
    energy, vec = np.linalg.eigh(H)
    pair = vec[:, :2]
    m, rot = np.linalg.eigh(pair.conj().T @ moment_z @ pair)
    return energy[1] - energy[0], m, pair @ rot[:, 1], energy[0]


E_nm = E_field * 1e-9
H_E = atom_H(E_nm)
gap_0, m_0, _, _ = doublet(atom_H(0.0))
gap_E, m_E, state_up, energy_up = doublet(H_E)
spin_flip = expm(-1j * np.pi * S[1])


def reverse(state):
    return spin_flip @ state.conj()


def mean(op, state):
    return np.vdot(state, op @ state).real


rng = np.random.default_rng(2)
random_state = rng.normal(size=56) + 1j * rng.normal(size=56)
random_state /= np.linalg.norm(random_state)
for state in (state_up, random_state):
    assert abs(mean(H_E, state) - mean(H_E, reverse(state))) < 1e-11
    assert abs(mean(moment_z, state) + mean(moment_z, reverse(state))) < 1e-11
assert gap_0 < 1e-11 and gap_E < 1e-11
assert abs(m_E[0] + m_E[1]) < 1e-10 and m_E[1] > 0.1
assert abs(m_E[1] - m_0[1]) > 1e-3                # the field does act
gap_B = doublet(atom_H(E_nm, Bz=1.0))[0]
assert abs(gap_B / (2 * muB_eV * m_E[1]) - 1) < 1e-3

J_ex = 0.02                                        # exchange field, eV


def exchange_levels(direction, field):
    return np.linalg.eigh(atom_H(field, exchange=J_ex * np.array(direction)))


e_plus, v_plus = exchange_levels([0, 0, 1], E_nm)
e_minus, v_minus = exchange_levels([0, 0, -1], E_nm)
mz_plus, mz_minus = mean(moment_z, v_plus[:, 0]), mean(moment_z, v_minus[:, 0])
assert np.max(np.abs(e_plus - e_minus)) < 1e-11
assert abs(mz_plus + mz_minus) < 1e-9 and abs(mz_plus) > 0.1
assert mean(moment_z, v_plus[:, 1]) * mz_plus < 0
gap_fixed = e_plus[1] - e_plus[0]
assert gap_fixed > 1e-3
tilted = np.array([0.36, 0.48, 0.8])
assert abs(exchange_levels(tilted, E_nm)[0][0]
           - exchange_levels(-tilted, E_nm)[0][0]) < 1e-11
anisotropy = [exchange_levels([1, 0, 0], f)[0][0]
              - exchange_levels([0, 0, 1], f)[0][0] for f in (0.0, E_nm)]
assert abs(anisotropy[1] - anisotropy[0]) > 1e-7

print("-- Three-electron s-p shell (model) --")
show("Moment of doublet at E=0, plus or minus", m_0[1], "mu_B")
show("Moment of doublet with E, plus or minus", m_E[1], "mu_B")
print("Doublet splitting with E alone below 1e-11 eV:", gap_E < 1e-11)
show("Doublet splitting with E and 1 T", gap_B * 1e3, "meV")
show("Splitting with fixed 20 meV exchange field", gap_fixed * 1e3, "meV")
show("Anisotropy E(x)-E(z), no field", anisotropy[0] * 1e3, "meV")
show("Anisotropy E(x)-E(z), with field", anisotropy[1] * 1e3, "meV")

# ---------- device: barriers, populations and memory time ----------
area = np.pi * diameter**2 / 4
moment = Ms * area * t_free
kT = kB * temperature
K_on = K_areal - xi * E_field
sigma_off, sigma_on = K_areal * area / kT, K_on * area / kT
Bk_off, Bk_on = 2 * K_areal / (Ms * t_free), 2 * K_on / (Ms * t_free)


def log_odds(sigma, h):
    up = quad(lambda x: np.exp(sigma * (x*x - 1) + h * (x - 1)), 0, 1)[0]
    down = quad(lambda x: np.exp(sigma * (x*x - 1) - h * (x - 1)), 0, 1)[0]
    # the second integral carries exp(+h), the first exp(-h)
    down_true = quad(lambda x: np.exp(sigma * (x*x - 1) - h * x), 0, 1)[0]
    assert abs(down_true / (down * np.exp(-h)) - 1) < 1e-7
    return np.log(up / down_true) + h


h_1mT = moment * 1e-3 / kT
odds_1mT = log_odds(sigma_on, h_1mT)
odds_formula = 2*h_1mT - np.log((2*sigma_on + h_1mT) / (2*sigma_on - h_1mT))
assert abs(odds_1mT - odds_formula) < 0.05         # omitted order 1/sigma^2
B_write = brentq(lambda B: log_odds(sigma_on, moment*B/kT) - np.log(999),
                 0, 10e-3)
tau_N = moment * (1 + alpha**2) / (2 * alpha * gamma * kT)


def memory_time(sigma):
    root = np.sqrt(sigma)

    def integrand(x):
        top = np.exp(sigma * (1 - x*x)) * dawsn(root) - dawsn(root * x)
        return top / (root * (1 - x*x))
    return 2 * tau_N * quad(integrand, 0, 1, limit=200)[0]


# Independent road: slowest mode of the Fokker-Planck operator (Legendre).
size = 70
diffusion, slope, times_x = (np.zeros((size, size)) for _ in range(3))
for n in range(size):
    diffusion[n, n] = -n * (n + 1)
    if n > 0:
        slope[n-1, n] = n * (n + 1) / (2*n + 1)
        times_x[n-1, n] = n / (2*n + 1)
    if n < size - 1:
        slope[n+1, n] = -n * (n + 1) / (2*n + 1)
        times_x[n+1, n] = (n + 1) / (2*n + 1)
rates = np.linalg.eigvals(-(diffusion + 2*sigma_on * times_x @ slope))
slowest = np.sort(np.abs(rates))[1]
tau_mode = 2 * tau_N / slowest
tau_on, tau_off = memory_time(sigma_on), memory_time(sigma_off)
assert abs(tau_on / tau_mode - 1) < 0.01           # well relaxation neglected

print("-- CoFeB/MgO free layer, rough typical parameters --")
show("Diameter", diameter * 1e9, "nm")
show("Free-layer thickness", t_free * 1e9, "nm")
show("MgO thickness", t_oxide * 1e9, "nm")
show("Magnetization", Ms / 1e6, "MA/m")
show("Net areal anisotropy at 0 V", K_areal * 1e3, "mJ/m2")
show("Voltage coefficient xi", xi * 1e15, "fJ/(V m)")
show("Voltage", voltage, "V")
show("Temperature", temperature, "K")
show("Damping alpha", alpha)
show("Electric field", E_field / 1e8, "MV/cm")
show("Net areal anisotropy with voltage", K_on * 1e3, "mJ/m2")
show("Magnetic moment", moment * 1e18, "1e-18 A m2")
show("Barrier at 0 V", K_areal * area / qe, "eV")
show("Barrier with voltage", K_on * area / qe, "eV")
show("Barrier/kT at 0 V", sigma_off)
show("Barrier/kT with voltage", sigma_on)
show("Diffusion time tau_N", tau_N * 1e9, "ns")
show("Memory time at 0 V (macrospin)", tau_off, "s", ".2e")
show("Memory time with voltage", tau_on * 1e6, "us")
show("Memory time from slowest mode", tau_mode * 1e6, "us")
show("Up probability, voltage and 1 mT", 1 / (1 + np.exp(-odds_1mT)))
show("Log-odds at 1 mT, quadrature", odds_1mT)
show("Log-odds at 1 mT, formula", odds_formula)
show("Bias field for error 0.001", B_write * 1e3, "mT")

# ---------- timed pulse with an in-plane field ----------
Bx = 30e-3


def cross(a, b):
    return np.array([a[1]*b[2] - a[2]*b[1], a[2]*b[0] - a[0]*b[2],
                     a[0]*b[1] - a[1]*b[0]])


def llg(t, m, Bk):
    torque = -gamma * cross(m, (Bx, 0.0, Bk * m[2]))
    return (torque + alpha * cross(m, torque)) / (1 + alpha**2)


def evolve(m, duration, Bk, times=None):
    return solve_ivp(llg, (0, duration), m, args=(Bk,), method="DOP853",
                     rtol=1e-7, atol=1e-9, t_eval=times).y


mx_start = Bx / Bk_off
starts = [np.array([mx_start, 0, s * np.sqrt(1 - mx_start**2)])
          for s in (1, -1)]
times = np.linspace(0, 1.5e-9, 601)
pulse = times[np.argmin(evolve(starts[0], times[-1], Bk_on, times)[2])]
final = {}
for length in (1, 2):
    for name, start in zip(("up", "down"), starts):
        after = evolve(start, length * pulse, Bk_on)[:, -1]
        final[name, length] = evolve(after, 20e-9, Bk_off)[2, -1]
assert final["up", 1] < -0.8 and final["down", 1] > 0.8
assert final["up", 2] > 0.8 and final["down", 2] < -0.8
held = evolve(starts[0], 300e-9, Bk_on)[2, -1]
assert abs(held) < 1e-3

show("In-plane field for pulse", Bx * 1e3, "mT")
show("Anisotropy field at 0 V", Bk_off * 1e3, "mT")
show("Anisotropy field with voltage", Bk_on * 1e3, "mT")
show("Half-turn pulse", pulse * 1e9, "ns")
show("Final m_z from up, one pulse length", final["up", 1])
show("Final m_z from down, one pulse length", final["down", 1])
show("Final m_z from up, double length", final["up", 2])

# ---------- neglected effects, including leakage spin torque ----------
current = voltage * area * 1e12 / RA_ohm_um2
torque_field = hbar * eta * current / (2 * qe * moment)
# Solve the implicit Gilbert equation for dm/dt and compare its z part.
m_test = np.array([0.48, 0.64, 0.6])
B_test, a_test = 0.02, 0.003
z_axis = np.array([0.0, 0.0, 1.0])
m_cross = np.array([[0, -m_test[2], m_test[1]], [m_test[2], 0, -m_test[0]],
                    [-m_test[1], m_test[0], 0]])
drive = -gamma * (m_cross @ (B_test * z_axis)
                  + a_test * m_cross @ m_cross @ z_axis)
velocity = np.linalg.solve(np.eye(3) - alpha * m_cross, drive)
drift = (gamma * alpha * (1 - m_test[2]**2) * (B_test + a_test / alpha)
         / (1 + alpha**2))
assert abs(velocity[2] / drift - 1) < 1e-10
h_leak = moment * torque_field / (alpha * kT)
odds_leak = log_odds(sigma_on, h_leak)
h_unit = brentq(lambda h: log_odds(sigma_on, h) - 1, 0, 3)
RA_unit = RA_ohm_um2 * h_leak / h_unit
wall_energy = 4*np.sqrt(A_exchange * K_areal / t_free) * diameter * t_free

print("-- Size of neglected effects --")
show("Field/rough breakdown field (10 MV/cm)", E_field / breakdown)
show("Resistance-area product (rough)", RA_ohm_um2, "ohm um2")
show("Spin-torque efficiency eta", eta)
show("Leakage current", current * 1e9, "nA")
show("Equivalent bias field of leakage", torque_field / alpha * 1e3, "mT")
show("Favoured-state probability from leakage", 1/(1 + np.exp(-odds_leak)))
show("RA at which leakage log-odds reach 1", RA_unit, "ohm um2")
show("Domain-wall barrier/kT at 0 V (A=15 pJ/m)", wall_energy / kT)
show("Barrier/kT with voltage at 358 K", sigma_on * temperature / 358)

# ---------- magnetoelectric antiferromagnet, mean-field model ----------
kT_meV = kT / qe * 1e3
K_in, J_between, shift = 10.0, 25.0, 0.1          # meV


def antiferromagnet(sign, delta, zeeman):
    a, b = 0.8 * sign, -0.8 * sign
    for _ in range(500):
        a, b = (np.tanh(((K_in + delta)*a - J_between*b + zeeman) / kT_meV),
                np.tanh(((K_in - delta)*b - J_between*a + zeeman) / kT_meV))
    entropy = -sum(p * np.log(p) for s in (a, b)
                   for p in ((1 + s)/2, (1 - s)/2))
    F = (-(K_in + delta)*a*a/2 - (K_in - delta)*b*b/2 + J_between*a*b
         - zeeman*(a + b) - kT_meV*entropy)
    return a, b, F


order = antiferromagnet(1, 0, 0)[0]
plus, minus = antiferromagnet(1, shift, 0), antiferromagnet(-1, shift, 0)
M_num = (plus[0] + plus[1]) / 2
chi = (1 - order**2) / kT_meV
M_formula = chi * shift * order / (1 - chi * (K_in - J_between))
assert abs(M_num / M_formula - 1) < 5e-3
assert abs(M_num + (minus[0] + minus[1]) / 2) < 1e-12
assert abs(plus[2] - minus[2]) < 1e-11            # E alone: no selection
zeeman = muB_eV * 1e3                             # 1 mu_B per site, 1 T
B_only = antiferromagnet(1, 0, zeeman)[2] - antiferromagnet(-1, 0, zeeman)[2]
both = (antiferromagnet(1, shift, zeeman)[2]
        - antiferromagnet(-1, shift, zeeman)[2])
assert abs(B_only) < 1e-11                        # B alone: no selection of L
assert abs(both / (-4 * zeeman * M_num) - 1) < 5e-3

print("-- Antiferromagnet model: K=10, J=25, shift=0.1 meV; 300 K --")
show("Sublattice order L", order)
show("Mean moment M for +L, fraction of full moment", M_num)
show("Same from linear formula", M_formula)
show("F(+L)-F(-L) with E and 1 T, per pair", both * 1e3, "ueV")
show("Pairs needed for a 10 kT preference", 10 * kT_meV / abs(both), "", ".2e")
print("ALL CHECKS PASSED")
```

It prints:

```
-- Three-electron s-p shell (model) --
Moment of doublet at E=0, plus or minus: 0.6328 mu_B
Moment of doublet with E, plus or minus: 0.6737 mu_B
Doublet splitting with E alone below 1e-11 eV: True
Doublet splitting with E and 1 T: 0.07799 meV
Splitting with fixed 20 meV exchange field: 19.25 meV
Anisotropy E(x)-E(z), no field: 0.5185 meV
Anisotropy E(x)-E(z), with field: 0.4236 meV
-- CoFeB/MgO free layer, rough typical parameters --
Diameter: 70 nm
Free-layer thickness: 1.1 nm
MgO thickness: 2.5 nm
Magnetization: 1 MA/m
Net areal anisotropy at 0 V: 0.07 mJ/m2
Voltage coefficient xi: 100 fJ/(V m)
Voltage: 1.5 V
Temperature: 300 K
Damping alpha: 0.01
Electric field: 6 MV/cm
Net areal anisotropy with voltage: 0.01 mJ/m2
Magnetic moment: 4.233 1e-18 A m2
Barrier at 0 V: 1.681 eV
Barrier with voltage: 0.2402 eV
Barrier/kT at 0 V: 65.04
Barrier/kT with voltage: 9.291
Diffusion time tau_N: 290.2 ns
Memory time at 0 V (macrospin): 8.79e+18 s
Memory time with voltage: 112 us
Memory time from slowest mode: 111.9 us
Up probability, voltage and 1 mT: 0.8716
Log-odds at 1 mT, quadrature: 1.916
Log-odds at 1 mT, formula: 1.934
Bias field for error 0.001: 3.616 mT
In-plane field for pulse: 30 mT
Anisotropy field at 0 V: 127.3 mT
Anisotropy field with voltage: 18.18 mT
Half-turn pulse: 0.6625 ns
Final m_z from up, one pulse length: -0.9719
Final m_z from down, one pulse length: 0.9719
Final m_z from up, double length: 0.972
-- Size of neglected effects --
Field/rough breakdown field (10 MV/cm): 0.6
Resistance-area product (rough): 1e+06 ohm um2
Spin-torque efficiency eta: 0.6
Leakage current: 5.773 nA
Equivalent bias field of leakage: 0.02693 mT
Favoured-state probability from leakage: 0.5129
RA at which leakage log-odds reach 1: 5.159e+04 ohm um2
Domain-wall barrier/kT at 0 V (A=15 pJ/m): 72.65
Barrier/kT with voltage at 358 K: 7.786
-- Antiferromagnet model: K=10, J=25, shift=0.1 meV; 300 K --
Sublattice order L: 0.7886
Mean moment M for +L, fraction of full moment: 0.000946
Same from linear formula: 0.000946
F(+L)-F(-L) with E and 1 T, per pair: -0.219 ueV
Pairs needed for a 10 kT preference: 1.18e+06
ALL CHECKS PASSED
```
